# Anisotropy ratio of a two-material laminate

A laminate of two materials with thermal conductivities $k_1$ and $k_2$ conducts heat along its layers with an effective conductivity $k_\parallel$ and across them with $k_\perp$. If the interfaces are perfect, the ratio of the two is

$$
A\equiv\frac{k_\parallel}{k_\perp}=1+f(1-f)\,\frac{(k_1-k_2)^2}{k_1k_2},
$$

where $f$ is the volume fraction of material 1. For flat layers of equal area, $f$ is the total thickness of material 1 divided by the total thickness $L$. For $k_1\neq k_2$ the ratio has its maximum at $f=1/2$:

$$
A_{\max}=\frac{(k_1+k_2)^2}{4k_1k_2}.
$$

This page derives the result twice. The first route finds both conductivities from uniform heat flow and divides them. The second finds the ratio directly, from the depth to which a lateral temperature pattern reaches into the stack.

## Conventions and model board

The $z$ axis is normal to the layers and $x$ lies in their plane. Layer $i$ has thickness $d_i$ and conductivity $k_i$, which equals one of the two material values. Heat flux follows Fourier's law, $\mathbf q=-k\nabla T$. A perfect interface is one at which both the temperature $T$ and the normal flux $q_z$ are continuous.

The worked example is a model of a four-layer copper and glass-epoxy circuit board. It has four continuous metal planes, each 0.035 mm thick, separated by three dielectric layers of 0.2 mm, 1.06 mm and 0.2 mm. The metal is material 1, with an assumed conductivity of 400 W/(m K). The dielectric is material 2, treated as isotropic, with an assumed conductivity of 0.3 W/(m K). All thermal results below belong to this model.

The total thickness is $L=$ 1.60 mm, and the metal fraction is $f=$ 0.0875.

## Route 1: two uniform heat flows

### Along the layers

Take a rectangular piece of the laminate. Hold its two ends, at $x=0$ and $x=\ell$, at different fixed temperatures, and insulate all other outer faces. Try the field

$$
T=T_0-Gx
$$

in every layer, with the constant $G$ set by the end temperatures. This field satisfies $\nabla^2T=0$ in each layer. It is continuous at every interface, and its normal flux is zero there and at the insulated faces. It therefore meets all the conditions of the steady problem, whose solution is unique.

The flux in layer $i$ is $q_x=k_iG$. Averaged over the thickness, it is

$$
\langle q_x\rangle=\frac{G}{L}\sum_i k_id_i .
$$

The effective conductivity is the mean flux divided by the gradient magnitude $G$. Grouping the layers by material gives

$$
k_\parallel=f k_1+(1-f)k_2 .
$$

### Across the layers

Now hold the bottom and top faces at fixed temperatures that differ by $\Delta T$, and insulate the sides. The temperature depends on $z$ alone. In the steady state without heat sources, energy conservation makes $q_z=q$ the same in every layer.

Layer $i$ takes a temperature drop $qd_i/k_i$. Perfect interfaces add no drops of their own, so

$$
\Delta T=q\sum_i\frac{d_i}{k_i}.
$$

The effective conductivity is defined by $q=k_\perp\Delta T/L$. Hence

$$
\frac1{k_\perp}=\frac{f}{k_1}+\frac{1-f}{k_2}.
$$

### The ratio

Multiplying $k_\parallel$ by $1/k_\perp$ gives

$$
A=\big[fk_1+(1-f)k_2\big]\left[\frac f{k_1}+\frac{1-f}{k_2}\right]
$$

$$
=f^2+(1-f)^2+f(1-f)\left(\frac{k_1}{k_2}+\frac{k_2}{k_1}\right).
$$

Two identities finish the algebra:

$$
f^2+(1-f)^2=1-2f(1-f),
$$

$$
\frac{k_1}{k_2}+\frac{k_2}{k_1}-2=\frac{(k_1-k_2)^2}{k_1k_2}.
$$

Substitution yields

$$
A=1+f(1-f)\frac{(k_1-k_2)^2}{k_1k_2}.
$$

### The maximum

The fraction enters through

$$
f(1-f)=\frac14-\left(f-\frac12\right)^2 .
$$

This product is largest at $f=1/2$, where it equals $1/4$. Therefore

$$
A_{\max}=1+\frac{(k_1-k_2)^2}{4k_1k_2}=\frac{(k_1+k_2)^2}{4k_1k_2}.
$$

The growth rates of the two conductivities show why the peak lies in the middle. Let $k_1>k_2$. Both conductivities rise with $f$, at the relative rates

$$
\frac{d\ln k_\parallel}{df}=\frac{k_1-k_2}{fk_1+(1-f)k_2},
$$

$$
\frac{d\ln k_\perp}{df}=\frac{k_1-k_2}{fk_2+(1-f)k_1}.
$$

Below $f=1/2$ the first denominator is the smaller one, so $k_\parallel$ grows faster and the ratio rises. Above $f=1/2$ the order is reversed and the ratio falls. At $f=1/2$ the rates are equal.

### Numbers for the model board

The table compares the board with two other laminates of the same materials. One has equal volumes of metal and dielectric. The other has the two volume fractions of the board interchanged.

| Laminate | $f$ | $k_\parallel$ in W/(m K) | $k_\perp$ in W/(m K) | $A$ |
|---|---:|---:|---:|---:|
| Model board | 0.0875 | 35.3 | 0.329 | 107.3 |
| Equal volumes | 1/2 | 200 | 0.600 | 333.8 |
| Fractions interchanged | 0.912 | 365 | 3.40 | 107.3 |

The first and last rows have the same ratio because $f(1-f)$ is unchanged when $f$ becomes $1-f$. Their individual conductivities differ. A value of $A$ therefore does not determine how well a laminate conducts.

Two shares explain the size of the ratio. Let $s$ be the share of the in-plane heat flow carried by material 1, and let $t$ be the share of the through-thickness temperature drop taken by material 2:

$$
s=\frac{fk_1}{k_\parallel},\qquad t=\frac{(1-f)k_\perp}{k_2}.
$$

Solving these for $k_\parallel$ and $k_\perp$ and dividing gives

$$
A=\frac{f(1-f)}{st}\,\frac{k_1}{k_2}.
$$

In the model board $1-s=$ 0.0078 and $1-t=$ 7.2 × 10⁻⁵. The metal carries nearly all the in-plane heat, and the dielectric takes nearly all the through-thickness drop. Setting $s=t=1$ gives the estimate $f(1-f)k_1/k_2=$ 106.5, which lies below the full value because both shares are less than one.

## Route 2: decay of a lateral temperature pattern

### What the ratio means in a uniform medium

Consider a homogeneous medium with conductivity $k_\parallel$ along $x$ and $k_\perp$ along $z$. Its steady heat equation is

$$
k_\parallel\frac{\partial^2T}{\partial x^2}+k_\perp\frac{\partial^2T}{\partial z^2}=0 .
$$

Impose on its surface a temperature pattern $\cos(px)$ with lateral wavelength $\lambda=2\pi/p$, measuring $T$ from a uniform reference. The solution that decays into the medium is

$$
T\propto\cos(px)\,e^{-\beta z}.
$$

Insertion gives $-k_\parallel p^2+k_\perp\beta^2=0$, or

$$
\frac{k_\parallel}{k_\perp}=\frac{\beta^2}{p^2}.
$$

The anisotropy ratio can thus be read from one decay rate. For a laminate, the task is to find $\beta$ when $\lambda$ is long. Neither effective conductivity has to be calculated.

### One layer

Repeat the whole laminate periodically along $z$, with period $L$ and perfect joints between repeats. Inside layer $i$, write

$$
T=\cos(px)\,\phi(z),\qquad q_z=p\cos(px)\,\psi(z).
$$

Fourier's law gives $\phi'=-p\psi/k_i$. Laplace's equation gives $\phi''=p^2\phi$, and hence $\psi'=-pk_i\phi$. In matrix form,

$$
\frac{d}{dz}\begin{pmatrix}\phi\\ \psi\end{pmatrix}
=pN_i\begin{pmatrix}\phi\\ \psi\end{pmatrix},
\qquad
N_i=\begin{pmatrix}0&-1/k_i\\-k_i&0\end{pmatrix}.
$$

Since $N_i^2$ is the unit matrix $\mathbf 1$, the exponential series splits into even and odd terms. The matrix that carries $(\phi,\psi)$ across the layer is

$$
M_i=e^{pd_iN_i}=\cosh(pd_i)\,\mathbf 1+\sinh(pd_i)\,N_i .
$$

Its determinant is $\cosh^2(pd_i)-\sinh^2(pd_i)=1$.

### One period

At a perfect interface $\phi$ and $\psi$ are continuous. The matrix of a full period of $n$ layers is therefore the ordered product

$$
M=M_n\cdots M_2M_1,\qquad \det M=1 .
$$

The two eigenvalues of $M$ are reciprocals of each other. To see that they are real and positive, expand the product in powers of the $N_i$. A product of an odd number of these matrices has no diagonal elements, so its trace is zero. A product of an even number is diagonal, with positive elements $r$ and $1/r$, and its trace is at least 2. Replacing each such trace by 2 gives the lower bound

$$
\operatorname{tr}M\ge 2\cosh(pL)>2 .
$$

The eigenvalues can thus be written $e^{-\beta L}$ and $e^{\beta L}$ with $\beta>0$. The first belongs to the decaying pattern, and

$$
2\cosh(\beta L)=\operatorname{tr}M .
$$

### Long lateral wavelengths

Now let $p\to0$ with the layers held fixed. The second-order terms of the trace have two sources. Each factor $\cosh(pd_i)$ contributes $p^2d_i^2$. Each pair of layers contributes through two factors $\sinh$, with

$$
\operatorname{tr}(N_jN_i)=\frac{k_i}{k_j}+\frac{k_j}{k_i}
=2+\frac{(k_i-k_j)^2}{k_ik_j}.
$$

Collecting both sources gives

$$
\operatorname{tr}M=2+p^2\left[\sum_i d_i^2+\sum_{i<j}d_id_j\left(2+\frac{(k_i-k_j)^2}{k_ik_j}\right)\right]+O(p^4).
$$

The terms without conductivities add up to $(\sum_i d_i)^2=L^2$. On the other side, $2\cosh(\beta L)=2+\beta^2L^2+O(\beta^4L^4)$. Comparing the two expansions shows that $\beta$ is proportional to $p$ at leading order, and

$$
\lim_{p\to0}\frac{\beta^2}{p^2}
=1+\frac1{L^2}\sum_{i<j}d_id_j\frac{(k_i-k_j)^2}{k_ik_j}.
$$

The anisotropy is a sum over pairs of layers. A pair of the same material contributes nothing. For two materials, the products $d_id_j$ of all unlike pairs add up to the total thickness of material 1 times that of material 2:

$$
\sum_{\text{unlike pairs}}d_id_j=(fL)\,\big[(1-f)L\big].
$$

The limit is therefore

$$
A=1+f(1-f)\frac{(k_1-k_2)^2}{k_1k_2},
$$

as in Route 1. The maximum now has a reading of its own: at fixed $L$, the product of the two total thicknesses is greatest when they are equal. This again gives $f=1/2$ and $A_{\max}=(k_1+k_2)^2/(4k_1k_2)$.

### The limit for the model board

The board has four metal and three dielectric layers, and so twelve unlike pairs. The equation $2\cosh(\beta L)=\operatorname{tr}M$ also holds at finite wavelength. The table evaluates it with the full product of seven layer matrices.

| $\lambda$ in mm | $\beta L$ | $\beta^2/p^2$ |
|---:|---:|---:|
| 30 | 3.04 | 82.53 |
| 100 | 1.02 | 103.1 |
| 300 | 0.346 | 106.8 |
| 1000 | 0.104 | 107.3 |
| limit $\lambda\to\infty$ | 0 | 107.3 |

Over these wavelengths the apparent ratio rises towards $A$ as $\lambda$ grows. The column $\beta L$ gives the decay exponent over one period. At the shortest wavelength listed it exceeds one: the pattern fades within a single board thickness, and the expansion of $\cosh(\beta L)$ in small $\beta L$ is not justified there.

## What each route assumes

### Shared premises

Both routes use Fourier's law, a steady state and no heat sources inside the laminate. The layers are flat, continuous and of uniform thickness. Each material is homogeneous and isotropic, with a positive conductivity that does not depend on temperature. The interfaces are perfect.

The last premise can be relaxed to see what it does. Suppose the interfaces in one period have thermal resistances per unit area that add up to $R_{\rm tot}$. In Route 1 the in-plane field is unchanged, because no heat crosses an interface. The through-thickness drop gains $qR_{\rm tot}$, so

$$
\frac{k_\parallel}{k_\perp}=A+\frac{R_{\rm tot}}{L}\big[fk_1+(1-f)k_2\big].
$$

Here $A$ still denotes the perfect-interface value. Interface resistance raises the ratio.

Route 2 gives the same correction. An interface of resistance $R_m$ lowers $\phi$ by $pR_m\psi$ and leaves $\psi$ unchanged. Its matrix is

$$
J_m=\begin{pmatrix}1&-pR_m\\0&1\end{pmatrix}.
$$

Paired with layer $j$, its off-diagonal element adds $p^2R_mk_jd_j$ to the trace. Summing over interfaces and layers and dividing by $p^2L^2$ reproduces the extra term.

### Premises of Route 1

Route 1 defines each conductivity by a separate experiment with uniform mean heat flow.

- **Along the layers:** the ends are isothermal and the other outer faces are insulated.
- **Across the layers:** the bottom and top faces are isothermal and the sides are insulated.

The stack need not be periodic, and its layers may come in any order. No layer has to be thin compared with another length. The route yields $k_\parallel$ and $k_\perp$ individually.

### Premises of Route 2

Route 2 defines the ratio by the decay of a sinusoidal pattern.

- **Periodicity:** the laminate repeats along $z$, so that a decay factor per period exists.
- **Long wavelength:** $p\to0$ is taken at fixed thicknesses and conductivities, so that $\beta L\to0$ as well.
- **Equivalent medium:** the laminate is matched to a homogeneous anisotropic medium with the same decay rate.

The order of layers within a period may be arbitrary, because the second-order trace is a sum over pairs. The route yields the ratio but neither conductivity by itself: multiplying $k_1$ and $k_2$ by a common factor leaves $\beta$ unchanged.